# Mean First-Passage Time up a Harmonic Ladder and Si–H Bond Breaking: test program

```python
"""Mean first-passage time of a harmonic ladder from level 0 to level N.

Result under test:
    T_N = sum_{n=0}^{N-1} 1/(u (n+1)) * sum_{k=0}^{n} (d/u)^k
Level n goes up at rate (n+1) u and down at rate n d; reaching N ends the
process.  u, d: rates per second in the example; r = d/u.
The example is a Si-H stretching mode at a Si/SiO2 interface, driven by hot
carriers, with rough typical parameters.  Energies are in eV.
"""
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm, eigh

mp.mp.dps = 50


def ladder_formula(N, u, d):
    return sum(sum((d / u)**k for k in range(n + 1)) / (u * (n + 1))
               for n in range(N))


def backward_solve(rates, exits):
    """Mean exit times from the backward equations M T = 1."""
    size = len(exits)
    M = mp.matrix(size, size)
    for i in range(size):
        total = mp.mpf(exits[i])
        for j in range(size):
            if j != i:
                rate = mp.mpf(rates[i][j])
                M[i, j] = -rate
                total += rate
        M[i, i] = total
    times = mp.lu_solve(M, mp.matrix([1] * size))
    return M, times


def ladder_rates(N, u, d):
    rates = [[0] * N for _ in range(N)]
    exits = [0] * N
    for n in range(N):
        if n + 1 < N:
            rates[n][n + 1] = (n + 1) * u
        else:
            exits[n] = (n + 1) * u
        if n > 0:
            rates[n][n - 1] = n * d
    return rates, exits


def ladder_direct(N, u, d):
    return backward_solve(*ladder_rates(N, u, d))[1][0]


def spread_over_mean(N, u, d):
    """Standard deviation of the passage time divided by its mean."""
    M, times = backward_solve(*ladder_rates(N, u, d))
    second = mp.lu_solve(M, 2 * times)
    return float(mp.sqrt(second[0] - times[0]**2) / times[0])


def grid_states(y, kinetic, potential):
    """Eigenstates of -kinetic d^2/dy^2 + potential on a sinc grid."""
    step = y[1] - y[0]
    diff = np.subtract.outer(np.arange(len(y)), np.arange(len(y)))
    safe = np.where(diff == 0, 1, diff)
    H = kinetic / step**2 * np.where(
        diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(diff) / safe**2)
    H = H + np.diag(potential)
    energy, states = eigh(H)
    return energy, states.T @ (y[:, None] * states)


# ---- symbolic test: every rung time and the total, general u and d
us, ds = sp.symbols("u d", positive=True)
for N in range(1, 6):
    M = sp.zeros(N, N)
    for n in range(N):
        M[n, n] = (n + 1) * us + n * ds
        if n + 1 < N:
            M[n, n + 1] = -(n + 1) * us
        if n > 0:
            M[n, n - 1] = -n * ds
    solved = list(M.LUsolve(sp.ones(N, 1))) + [sp.Integer(0)]
    assert sp.cancel(sp.together(solved[0] - ladder_formula(N, us, ds))) == 0
    for n in range(N):
        rung = sum((ds / us)**k for k in range(n + 1)) / (us * (n + 1))
        assert sp.cancel(sp.together(solved[n] - solved[n + 1] - rung)) == 0

# ---- definition test: mean time is the time integral of survival
N_test, u_test, d_test = 4, 1.0, 2.0
A = np.zeros((N_test, N_test))
for n in range(N_test):
    A[n, n] = -((n + 1) * u_test + n * d_test)
    if n + 1 < N_test:
        A[n + 1, n] = (n + 1) * u_test
    if n > 0:
        A[n - 1, n] = n * d_test
edges = [0, 5, 20, 60, 150, 400]
survival_time = sum(quad(lambda t: expm(A * t)[:, 0].sum(), a, b)[0]
                    for a, b in zip(edges[:-1], edges[1:]))
formula_time = ladder_formula(N_test, u_test, d_test)
assert abs(survival_time / formula_time - 1) < 1e-6

# ---- limits, against direct solutions of the backward equations
assert abs(ladder_direct(9, 2, 2) - mp.mpf(9) / 2) < 1e-30
assert abs(ladder_direct(9, 2, 0) - mp.harmonic(9) / 2) < 1e-30
r_big, N_big = mp.mpf(10)**4, 6
lead = r_big**N_big / (N_big * (r_big - 1))
excess = ladder_direct(N_big, 1, r_big) / lead - 1
assert abs(excess * r_big * (N_big - 1) / N_big - 1) < 1e-3
# the next correction is of relative order 1/N, here about one percent
large_N = ladder_direct(60, 1, 3) / (mp.mpf(3)**61 / (60 * 4))
assert abs(large_N - 1) < 0.02

# ---- stationary law of a long ladder with a reflecting top
levels, r_stat = 40, 3.0
B = np.zeros((levels, levels))
for n in range(levels - 1):
    B[n + 1, n] += n + 1
    B[n, n] -= n + 1
    B[n, n + 1] += (n + 1) * r_stat
    B[n + 1, n + 1] -= (n + 1) * r_stat
B[-1, :] = 1.0
population = np.linalg.solve(B, np.eye(levels)[-1])
expected = (1 - 1 / r_stat) * r_stat**(-np.arange(10.0))
assert np.max(np.abs(population[:10] - expected)) < 1e-10

# ---- harmonic matrix elements give weights n+1 and no overtones
y_h = np.arange(-10, 10.01, 0.1)
_, X_h = grid_states(y_h, 0.5, 0.5 * y_h**2)
for n in range(10):
    assert abs(X_h[n, n + 1]**2 / X_h[0, 1]**2 - (n + 1)) < 1e-8
    assert abs(X_h[n, n + 2]) < 1e-8

# ---- example inputs (rough typical values)
quantum = 0.25            # eV
lifetime = 1e-9           # s
barrier = 2.5             # eV, measured from the ground level
dissociation = 3.3        # eV, measured from the ground level
temperature = 300.0       # K
carrier_rate = 1e8        # 1/s, chosen
carrier_energy = 0.5      # eV, mean energy scale of the carriers
jump_limit = 1.0          # eV, largest energy one carrier can give
barrier_quantum = 0.1     # eV, curvature of the barrier top
current_per_width = 1e-3  # A per micrometre
channel_depth = 2.0       # nm
kB = constants.k / constants.e
gamma = 1 / lifetime


def occupation(energy, temp):
    return 1 / math.expm1(energy / (kB * temp))


def example_rates(w, temp):
    nbar = occupation(quantum, temp)
    return w + gamma * nbar, w + gamma * (nbar + 1)


# ---- Morse oscillator with the same first gap and dissociation energy
half = 2 * dissociation - quantum
anharm = half - math.sqrt(half**2 - quantum**2)
omega = quantum + 2 * anharm
depth = omega**2 / (4 * anharm)
y = np.arange(-1.5, 14.0, 0.04)
morse_E, morse_X = grid_states(y, anharm, depth * (1 - np.exp(-y))**2)
index = np.arange(20)
morse_law = omega * (index + 0.5) - anharm * (index + 0.5)**2
assert np.max(np.abs(morse_E[:20] - morse_law)) < 1e-7
height = morse_E - morse_E[0]
weight = morse_X**2 / morse_X[0, 1]**2
N = int(np.argmax(height >= barrier))
N_harmonic = math.ceil(barrier / quantum - 1e-12)

u, d = example_rates(carrier_rate, temperature)
r = d / u
T = ladder_formula(N, u, d)
assert abs(float(ladder_direct(N, u, d)) / T - 1) < 1e-10
rung_times = [ladder_formula(n + 1, u, d) - ladder_formula(n, u, d)
              for n in range(N)]
estimate = r**N / (u * N * (r - 1))
relative_spread = spread_over_mean(N, u, d)
assert abs(relative_spread - 1) < 1e-5
spread_no_decay = spread_over_mean(N, u, 0)
assert spread_no_decay < 0.5
effective_temperature = quantum / (kB * math.log(r))
shift = 1e-3
slope = (math.log(ladder_formula(N, *example_rates(
    carrier_rate * math.exp(shift), temperature)))
    - math.log(ladder_formula(N, *example_rates(
        carrier_rate * math.exp(-shift), temperature)))) / (2 * shift)
flux = current_per_width / (1e-4 * channel_depth * 1e-7) / constants.e
cross_section = carrier_rate / flux

# ---- sizes of neglected effects
attempt = quantum * constants.e / constants.h


def tunnel_rate(n):
    gap = barrier - height[n]
    return attempt / (1 + math.exp(2 * math.pi * gap / barrier_quantum))


def morse_time(overtones, tunnelling):
    rates = [[0.0] * N for _ in range(N)]
    exits = [tunnel_rate(n) if tunnelling else 0.0 for n in range(N)]
    for i in range(N):
        for j in range(len(height)):
            if j == i or (not overtones and abs(i - j) != 1):
                continue
            gap = height[j] - height[i]
            if gap > jump_limit:
                continue
            bath = occupation(abs(gap), temperature) + (1 if j < i else 0)
            rate = float(weight[i, j]) * (carrier_rate + gamma * bath)
            if j < N:
                rates[i][j] = rate
            else:
                exits[i] += rate
    return float(backward_solve(rates, exits)[1][0])


time_morse = morse_time(False, False)
time_overtones = morse_time(True, False)
time_combined = morse_time(True, True)
leaky_rates, leaky_exits = ladder_rates(N, u, d)
leaky_exits = [leaky_exits[n] + tunnel_rate(n) for n in range(N)]
time_tunnel = float(backward_solve(leaky_rates, leaky_exits)[1][0])
d_finite = d + carrier_rate * math.expm1(quantum / carrier_energy)
time_finite = ladder_formula(N, u, d_finite)
time_400 = ladder_formula(N, *example_rates(carrier_rate, 400.0))
time_thermal = ladder_formula(N, *example_rates(0.0, temperature))

print("Check case N=4, u=1/s, d=2/s")
print(f"  survival integral: {survival_time:.6f} s")
print(f"  ladder formula: {formula_time:.6f} s")
print("Si-H example, inputs (rough)")
print(f"  vibrational quantum: {quantum:.2f} eV")
print(f"  vibrational lifetime: {lifetime * 1e9:.1f} ns")
print(f"  escape barrier: {barrier:.1f} eV")
print(f"  dissociation energy: {dissociation:.1f} eV")
print(f"  temperature: {temperature:.0f} K")
print(f"  carrier-driven rate w: {carrier_rate:.2e} 1/s")
print(f"  channel current per width: {current_per_width * 1e3:.1f} mA/um")
print(f"  channel depth: {channel_depth:.1f} nm")
print(f"  implied effective cross section: {cross_section:.2e} cm2")
print("Ladder")
print(f"  thermal occupation: {occupation(quantum, temperature):.3e}")
print(f"  Morse anharmonic constant: {anharm * 1e3:.3f} meV")
print(f"  Morse level N-1 above ground: {height[N - 1]:.3f} eV")
print(f"  Morse level N above ground: {height[N]:.3f} eV")
print(f"  target level N: {N}")
print(f"  upward constant u: {u:.5e} 1/s")
print(f"  downward constant d: {d:.5e} 1/s")
print(f"  ratio r=d/u: {r:.4f}")
print(f"  effective vibrational temperature: {effective_temperature:.0f} K")
for n in (0, 1, 2, N - 2, N - 1):
    print(f"  rung time {n} to {n + 1}: {rung_times[n]:.4e} s")
print(f"  share of last rung in total: {rung_times[-1] / T:.4f}")
print(f"  mean first-passage time: {T:.4e} s = {T / 3600:.3f} h")
print(f"  stationary-population estimate: {estimate:.4e} s")
print(f"  spread/mean of passage time: {relative_spread:.6f}")
print(f"  spread/mean with d=0: {spread_no_decay:.4f}")
print(f"  slope d ln T / d ln w: {slope:.2f}")
print("Neglected effects: time divided by ladder time")
print(f"  harmonic count N={N_harmonic}: "
      f"{ladder_formula(N_harmonic, u, d) / T:.3e}")
print(f"  one rung fewer: {ladder_formula(N - 1, u, d) / T:.4f}")
print(f"  one rung more: {ladder_formula(N + 1, u, d) / T:.3f}")
print(f"  Morse elements and gaps, single steps: {time_morse / T:.3e}")
print(f"  Morse with overtones up to {jump_limit:.1f} eV: "
      f"{time_overtones / T:.3e}")
print(f"  tunnelling, barrier quantum {barrier_quantum:.1f} eV: "
      f"{time_tunnel / T:.3e}")
print(f"  Morse, overtones and tunnelling: {time_combined / T:.3e}")
print(f"  carrier energy scale {carrier_energy:.1f} eV: "
      f"{time_finite / T:.3f}")
print(f"  lattice at 400 K, same lifetime: {time_400 / T:.4f}")
print(f"Time without carriers, 300 K: {time_thermal:.2e} s")
print(f"Combined-model time: {time_combined:.3e} s")
print("verified")
```

It prints:

```
Check case N=4, u=1/s, d=2/s
  survival integral: 8.583333 s
  ladder formula: 8.583333 s
Si-H example, inputs (rough)
  vibrational quantum: 0.25 eV
  vibrational lifetime: 1.0 ns
  escape barrier: 2.5 eV
  dissociation energy: 3.3 eV
  temperature: 300 K
  carrier-driven rate w: 1.00e+08 1/s
  channel current per width: 1.0 mA/um
  channel depth: 2.0 nm
  implied effective cross section: 3.20e-19 cm2
Ladder
  thermal occupation: 6.313e-05
  Morse anharmonic constant: 4.923 meV
  Morse level N-1 above ground: 2.482 eV
  Morse level N above ground: 2.604 eV
  target level N: 14
  upward constant u: 1.00063e+08 1/s
  downward constant d: 1.10006e+09 1/s
  ratio r=d/u: 10.9937
  effective vibrational temperature: 1210 K
  rung time 0 to 1: 9.9937e-09 s
  rung time 1 to 2: 5.9931e-08 s
  rung time 2 to 3: 4.4257e-07 s
  rung time 12 to 13: 2.6359e+03 s
  rung time 13 to 14: 2.6908e+04 s
  share of last rung in total: 0.9020
  mean first-passage time: 2.9832e+04 s = 8.287 h
  stationary-population estimate: 2.6908e+04 s
  spread/mean of passage time: 1.000000
  spread/mean with d=0: 0.3861
  slope d ln T / d ln w: -12.62
Neglected effects: time divided by ladder time
  harmonic count N=10: 9.618e-05
  one rung fewer: 0.0980
  one rung more: 10.255
  Morse elements and gaps, single steps: 5.914e-01
  Morse with overtones up to 1.0 eV: 1.691e-03
  tunnelling, barrier quantum 0.1 eV: 2.809e-02
  Morse, overtones and tunnelling: 2.530e-04
  carrier energy scale 0.5 eV: 2.082
  lattice at 400 K, same lifetime: 0.9220
Time without carriers, 300 K: 4.48e+48 s
Combined-model time: 7.546e+00 s
verified
```
